Dear colleague,

The equilibrium potential in your germanium p-i-n diode lies between the two values that would make its most strongly p-doped and its most strongly n-doped parts neutral. Under the premises below, this holds whatever the shape of the device and whatever the permittivity profile.

## The problem and the bound

Let the semiconductor fill a bounded region $\Omega$. Let $q>0$ be the elementary charge, $T$ the uniform temperature and $V_T=k_BT/q$. The net doping $C=N_D^+-N_A^-$ is a signed quantity, positive on the n side. I take it to be a fixed, bounded function of position that does not depend on the potential. Its infimum and supremum over the device, contacts included, are $C_{\min}$ and $C_{\max}$.

In equilibrium the Fermi level $E_F$ is constant. I take the gap $E_g$ and the effective densities of states $N_c$ and $N_v$ to be uniform, with no band offsets. The band edges and the intrinsic level $E_i$ then follow the electrostatic energy $-q\psi$, and I fix the zero of the potential by $q\psi=E_F-E_i$. Boltzmann statistics give

$$n=n_ie^{\psi/V_T},\qquad p=n_ie^{-\psi/V_T},\qquad n_i=\sqrt{N_cN_v}\,e^{-E_g/2k_BT}.$$

The excess of electrons over holes is therefore one function of the potential, the same at every point:

$$g(\psi)=n-p=2n_i\sinh\frac{\psi}{V_T},\qquad g'(\psi)=\frac{2n_i}{V_T}\cosh\frac{\psi}{V_T}\ge\frac{2n_i}{V_T}. \tag{1}$$

With a positive permittivity $\varepsilon(\mathbf x)$, Poisson's equation for the charge density $\rho$ reads

$$-\nabla\cdot(\varepsilon\nabla\psi)=\rho=q\,[\,C-g(\psi)\,]. \tag{2}$$

The boundary consists of ohmic contacts and insulated faces. A contact is neutral, $g(\psi)=C$, and an insulated face carries no normal displacement. With $\boldsymbol\nu$ the outward unit normal,

$$\psi=V_T\,\mathrm{asinh}\frac{C}{2n_i}\ \ \text{on contacts},\qquad \boldsymbol\nu\cdot\varepsilon\nabla\psi=0\ \ \text{elsewhere}. \tag{3}$$

Internal interfaces carry no sheet charge and no dipole layer, so $\psi$ and the normal component of $\varepsilon\nabla\psi$ are continuous across them.

The claim is that a solution of (2) and (3) obeys, throughout the device,

$$\psi_-\le\psi\le\psi_+,\qquad \psi_-=V_T\,\mathrm{asinh}\frac{C_{\min}}{2n_i},\qquad \psi_+=V_T\,\mathrm{asinh}\frac{C_{\max}}{2n_i}. \tag{4}$$

Since $g$ is strictly increasing, with $g(\psi_-)=C_{\min}$ and $g(\psi_+)=C_{\max}$, an equivalent statement is $C_{\min}\le n-p\le C_{\max}$.

## First derivation: the charge at the highest point

For this route, let the device consist of finitely many regions. In each of them, up to its boundary, $\varepsilon$ is a continuously differentiable scalar and $C$ is continuous. The potential is continuous on the closed device. It is twice continuously differentiable in each region up to its boundary, except possibly at points of the contacts, which I take to include their rims.

Away from the contacts, the boundary of a region is locally either a smooth surface or the edge or corner of a rectangular block. Each face is either insulated or shared with a neighbouring region.

A continuous function on a closed bounded set attains its maximum. Call the maximum $M$ and let $\mathbf x_*$ be a point where it is attained. If $\mathbf x_*$ lies on a contact, (3) gives $g(M)=C(\mathbf x_*)\le C_{\max}$, and the upper bound follows at once. For any other position I show in three steps that the charge density at $\mathbf x_*$ cannot be negative.

**The gradient vanishes.** Inside a region this is the ordinary condition for a maximum. On a face, the tangential derivatives vanish, because one can move along the face in both senses. A step inward, along $-\boldsymbol\nu$, cannot raise $\psi$, so the outward derivative satisfies $\partial_\nu\psi\ge0$. If the face is insulated, (3) sets this derivative to zero.

If the face separates regions A and B, with opposite outward normals $\boldsymbol\nu_A$ and $\boldsymbol\nu_B$, continuity of the displacement reads

$$\varepsilon_A\,\partial_{\nu_A}\psi\big|_A+\varepsilon_B\,\partial_{\nu_B}\psi\big|_B=0 .$$

The point is a maximum for both regions, so both terms are non-negative. Their sum is zero, and hence each is zero, whatever the ratio of the permittivities.

At a corner of a block the same reasoning applies to each of the three faces, whose normals span space. At an edge it applies to the two faces, and the derivative along the edge vanishes as a tangential one. In every case $\nabla\psi(\mathbf x_*)=0$ in a region that contains or adjoins $\mathbf x_*$.

**The Laplacian is not positive.** Choose three orthonormal directions $\mathbf e_1,\mathbf e_2,\mathbf e_3$ along which a short segment from $\mathbf x_*$ stays in that closed region. At an interior point any triad serves. At an edge or corner, take directions parallel to the edges of the block. On a smooth face, turn the triad until $\mathbf e_1+\mathbf e_2+\mathbf e_3$ points along the inward normal; each member then has the inward component $1/\sqrt3$.

Because the gradient vanishes, Taylor's theorem gives, for small $t>0$,

$$0\ge\psi(\mathbf x_*+t\,\mathbf e_k)-M=\tfrac12t^2\,(\mathbf e_k\cdot\nabla)^2\psi(\mathbf x_*)+o(t^2).$$

Dividing by $t^2$ and letting $t\to0$ shows that each of the three second derivatives is non-positive. The Laplacian is the sum of the second derivatives along any orthonormal triad, so $\nabla^2\psi(\mathbf x_*)\le0$.

**The charge is not negative.** By continuity, (2) holds up to the boundary of the region. Expanding the divergence at $\mathbf x_*$ gives

$$\rho(\mathbf x_*)=-\varepsilon\,\nabla^2\psi-\nabla\varepsilon\cdot\nabla\psi=-\varepsilon\,\nabla^2\psi\ge0 .$$

The gradient of the permittivity has dropped out, because it multiplies a vanishing field. Inserting the right side of (2), we find

$$g(M)\le C(\mathbf x_*)\le C_{\max}=g(\psi_+), \tag{5}$$

and since $g$ is strictly increasing, $M\le\psi_+$.

At a point where $\psi$ takes its minimum $m$, the same steps hold with the inequalities reversed. The outward derivatives are non-positive and therefore vanish, the Laplacian is non-negative, and the charge density is non-positive. Hence $g(m)\ge C_{\min}$ and $m\ge\psi_-$, which completes the first proof of (4).

## Second derivation: clipping a minimiser

For this route, let $\Omega$ have a Lipschitz boundary, which admits re-entrant edges. The doping is bounded and measurable. The permittivity may be a symmetric tensor, bounded, measurable and uniformly positive definite. The potential belongs to the Sobolev space $H^1$, meaning that it and its gradient are square-integrable, and I take $g(\psi)$ to be square-integrable too.

Multiply (2) by a function $v$ that vanishes on the contacts and integrate by parts. The surface term vanishes on the contacts because of $v$, and on the insulated faces because of (3). The terms from the two sides of an interface cancel. What remains is

$$\int_\Omega\Big\{\nabla v\cdot\varepsilon\nabla\psi+q\,[\,g(\psi)-C\,]\,v\Big\}\,dV=0. \tag{6}$$

A solution now means a function that takes the contact values in (3) and satisfies (6) for every $v$ in $H^1$ that vanishes on the contacts.

**The solution minimises a functional.** Define $G(u)=2n_iV_T\cosh(u/V_T)$, so that $G'=g$, and

$$F[\varphi]=\int_\Omega\Big\{\tfrac12\nabla\varphi\cdot\varepsilon\nabla\varphi+q\,[\,G(\varphi)-C\varphi\,]\Big\}\,dV .$$

The value $F[\psi]$ is finite, since $\cosh u\le1+|\sinh u|$. Let $\varphi=\psi+v$ be any function in $H^1$ with the same contact values as $\psi$ and with finite $F$. Expanding the quadratic term, with the symmetry of $\varepsilon$, gives

$$F[\varphi]-F[\psi]=\int_\Omega\Big\{\nabla v\cdot\varepsilon\nabla\psi+q\,[\,g(\psi)-C\,]\,v\Big\}dV+\int_\Omega\Big\{\tfrac12\nabla v\cdot\varepsilon\nabla v+qR\Big\}dV,$$

where $R=G(\psi+v)-G(\psi)-g(\psi)v$. The first integral is zero by (6). Taylor's theorem with the integral remainder, together with (1), bounds $R$ from below:

$$R=v^2\int_0^1(1-t)\,g'(\psi+tv)\,dt\ \ge\ \frac{n_i}{V_T}\,v^2 .$$

The gradient term in the second integral is non-negative, so

$$F[\varphi]-F[\psi]\ \ge\ \frac{qn_i}{V_T}\int_\Omega(\varphi-\psi)^2\,dV. \tag{7}$$

Thus every competitor that differs from $\psi$ on a set of positive volume has a larger $F$.

**Clipping does not raise the functional.** Take as competitor the solution cut off at the two claimed bounds,

$$\hat\psi=\min\big(\psi_+,\ \max(\psi_-,\psi)\big).$$

The contact values in (3) already lie between $\psi_-$ and $\psi_+$, so clipping leaves them unchanged. By the chain rule for Sobolev functions, $\hat\psi$ belongs to $H^1$. Almost everywhere, its gradient equals $\nabla\psi$ where $\psi_-<\psi<\psi_+$ and is zero elsewhere. The field term of $F$ is therefore at each point either kept or replaced by zero, and it cannot increase.

The local term $G(u)-Cu$ has the derivative $g(u)-C$ with respect to $u$. For $u\ge\psi_+$ this derivative is at least $C_{\max}-C\ge0$, so lowering a value from above $\psi_+$ down to $\psi_+$ does not increase the term. For $u\le\psi_-$ the derivative is at most $C_{\min}-C\le0$, so raising a value from below $\psi_-$ up to $\psi_-$ does not increase it either. Adding the field term and the local term and integrating, we obtain

$$F[\hat\psi]\le F[\psi]. \tag{8}$$

**The clipped function is the solution.** Put $\varphi=\hat\psi$ in (7) and use (8):

$$0\ \ge\ F[\hat\psi]-F[\psi]\ \ge\ \frac{qn_i}{V_T}\int_\Omega(\hat\psi-\psi)^2\,dV .$$

The integral must vanish, so $\psi=\hat\psi$ almost everywhere. This is (4) almost everywhere, and at every point if $\psi$ is continuous. The second proof is complete.

## What each route assumes

**Both routes** take a solution as given and share the physical premises of (1) to (3). Equilibrium, uniform temperature and uniform band parameters make $n-p$ a single function of $\psi$. The permittivity enters through its positivity, and its magnitude appears nowhere in (4).

Contact neutrality serves to place the contact values between $\psi_-$ and $\psi_+$. If you prescribe other contact values, both proofs go through once the interval is widened to include them.

Boltzmann statistics supply the explicit inverse of $g$. For any continuous, strictly increasing $g$ whose range contains $C_{\min}$ and $C_{\max}$, step (5) is unchanged, and $R$ is still positive for $v\ne0$. Both routes then give $g^{-1}(C_{\min})\le\psi\le g^{-1}(C_{\max})$.

**The first route** needs second derivatives at the extremum, and with them the piecewise smooth coefficients and the restricted edges that I listed. It uses no functional and no integration. It also locates the maximum: by (5), the doping at that point is at least $g(M)$.

**The second route** needs a symmetric permittivity, so that (6) is the condition for $F$ to be stationary, and it needs the stated integrability. It uses no second derivatives and no smoothness of $C$ or $\varepsilon$. It also proves uniqueness. If two solutions existed, (7) would hold with either one in the role of $\psi$, and adding the two inequalities would force their difference to vanish.

A re-entrant edge, such as the foot of a mesa, separates the two sets of premises. In polar coordinates, take a prism with the cross-section $r<r_0$, $0<\theta<3\pi/2$, with uniform permittivity, insulated flat faces and a contact on the curved face. For a constant amplitude $a$, the function

$$\psi=a\,(r/r_0)^{2/3}\cos(2\theta/3)$$

is harmonic and has zero normal derivative on the flat faces. It therefore solves (2) and (3) for the bounded doping $C=g(\psi)$. Its gradient diverges as $r^{-1/3}$, which puts it outside the first route. The integral of $|\nabla\psi|^2$ over the cross-section is $\pi a^2/2$, which is finite, so the second route covers it.

**On a mesh**, both routes need a condition on the signs of the couplings. Give node $j$ a box of volume $\Omega_j>0$, and write the displacement flux from it to a neighbour $k$ as $w_{jk}(\psi_j-\psi_k)$. Contact nodes take the values in (3), and at every other node the flux balance is

$$\sum_k w_{jk}(\psi_j-\psi_k)=q\,\Omega_j\,[\,C_j-g(\psi_j)\,]. \tag{9}$$

If all $w_{jk}\ge0$, the left side is non-negative when $j$ is the highest node, and (5) follows as before. The second route needs $w_{jk}=w_{kj}$ as well. The field term of $F$ then becomes $\tfrac12\sum w_{jk}(\varphi_j-\varphi_k)^2$, summed over pairs of neighbours, and clipping enlarges none of these differences. With such weights your simulated potential obeys (4) at any mesh spacing.

A negative weight can break the bound. Let $C_{\min}<C_{\max}$, and join one free node of doping $C_{\max}$ to a contact at $\psi_+$ with weight $w_1$ and to a contact at $\psi_-$ with weight $w_2<0$, where $w_1+w_2>0$. The left side of (9) minus the right side increases strictly and without bound with the node potential. At $\psi_+$ it equals $w_2(\psi_+-\psi_-)<0$, so its zero lies above $\psi_+$.

## The bound in your diode

Take $T$ = 300 K and contact layers with $C=\pm N$, where $N$ = 10¹⁸ cm⁻³, on either side of an undoped layer. For germanium I use the compiled band gap of 0.66 eV (Wing 2021) and static dielectric constant of 16.2 (Ioffe Institute). The effective densities of states are assumed model parameters, $N_c$ = 10¹⁹ cm⁻³ and $N_v$ = 5 × 10¹⁸ cm⁻³, so the numbers that follow are the model's.

They give $V_T$ = 25.85 mV, $n_i$ = 2.02 × 10¹³ cm⁻³ and

$\psi_+=-\psi_-$ = 279.4 mV.

The contacts attain both bounds, so the interval cannot be narrowed. No two points of the diode differ in potential by more than the built-in voltage, $\psi_+-\psi_-$ = 558.9 mV. Both carrier densities lie between $n_{\max}=N/2+\sqrt{N^2/4+n_i^2}$ and $n_i^2/n_{\max}$ = 4.09 × 10⁸ cm⁻³.

You can compare the bound with a direct integration. Take a planar diode of uniform permittivity, undoped for $|x|<W/2$, with contact layers so thick that I let them extend to infinity, where $\psi\to\psi_\pm$ and the field vanishes. Write $y=\psi/V_T$ and $y_+=\psi_+/V_T$, and measure $x$ in units of $L=\sqrt{\varepsilon V_T/(2qn_i)}$ = 757 nm. Equation (2) becomes $y''=\sinh y-C/(2n_i)$.

For the solution that is odd in $x$, let $s>0$ be the slope $y'$ at the centre. Multiplying by $y'$ and integrating once gives

$$y'^2=s^2+4\sinh^2(y/2)\quad\text{in the undoped layer}, \tag{10}$$

$$y'^2=2\,[\cosh y-\cosh y_+-(y-y_+)\sinh y_+]\quad\text{in the n layer}. \tag{11}$$

The two slopes agree at the junction, where $y=y_b$. Equating (10) and (11) there, and integrating $dy/y'$ from the centre to the junction, yields

$$y_+-y_b=\tanh\frac{y_+}{2}+\frac{s^2}{2\sinh y_+},\qquad \frac{W}{2L}=\int_0^{y_b}\frac{dy}{\sqrt{s^2+4\sinh^2(y/2)}} .$$

The first relation puts the junction below the upper bound. Beyond the junction $y$ rises monotonically towards $y_+$, since the right side of (11) is positive for $y\ne y_+$. Solving the two relations for $s$ and $y_b$ at three chosen widths gives the junction potential $\psi_b=V_Ty_b$ and the magnitude $sV_T/L$ of the central field:

| $W$ (nm) | $\psi_b$ (mV) | $\psi_+-\psi_b$ (mV) | Central field (kV/cm) |
|---|---|---|---|
| 100 | 243.5 | 35.9 | 47.3 |
| 1000 | 253.5 | 25.9 | 2.89 |
| 3000 | 253.6 | 25.9 | 0.409 |

The central field changes by more than a factor of ten down the table, while the potential stays inside the same interval. The bound is set by the extreme dopings of the whole device: the neutral potential of the undoped layer is zero, yet the potential within that layer reaches $\psi_b$.

Two changes of premise carry the potential outside (4). First, replace Boltzmann by Fermi–Dirac statistics, keeping the zero of $\psi$ and the constant $n_i$:

$$g(\psi)=N_c\,\mathcal F_{1/2}\Big(\frac{\psi}{V_T}+\ln\frac{n_i}{N_c}\Big)-N_v\,\mathcal F_{1/2}\Big(-\frac{\psi}{V_T}+\ln\frac{n_i}{N_v}\Big).$$

Here $\mathcal F_{1/2}(\eta)$ is the Fermi–Dirac integral, normalised to approach $e^\eta$ as $\eta\to-\infty$. This $g$ is strictly increasing, so the principle holds with the limits $g^{-1}(\pm N)$. They are -281.3 mV and 280.3 mV, both outside the Boltzmann interval.

Second, return to Boltzmann statistics and put a positive sheet charge $\sigma$ on a plane face of a semi-infinite n layer, with no field outside. Gauss's law replaces the insulating condition by $\varepsilon\,\partial_\nu\psi=\sigma$, so the potential rises from $\psi_+$ in the bulk towards the face. Its surface value follows from (11) with $|y'|=\sigma L/(\varepsilon V_T)$, on the branch $y>y_+$. For an assumed $\sigma/q$ = 2 × 10¹¹ cm⁻², it exceeds $\psi_+$ by 10.1 mV. To apply (4) to your diode, you therefore need the premise of uncharged faces along with that of neutral contacts.